# Why InGaAs keeps two bond lengths while its lattice follows Vegard's law: test program

```python
"""
Result under test: in a random In(x)Ga(1-x)As network with stiff bonds and soft
angles, the mean lattice follows Vegard's law to first order in the bond mismatch,
while mean In-As and Ga-As lengths still differ by K times their natural difference.
E = k/2 sum (l-l0)^2 + h*Lref^2/2 sum (cos(theta)+1/3)^2
k, h: stretching and bending constants (eV/A^2); l, l0: actual and natural bond
lengths (A); L: frame bond length (A), lattice parameter a = 4L/sqrt(3).
K is found from wavevector linear response and, independently, by relaxing the full
nonlinear energy of 512-atom periodic cells.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize

# Rough input values in the regime of the arsenides
L_IN, L_GA = 2.62, 2.45
K_STRETCH, H_BEND = 7.0, 0.35
N_CELL, N_IN = 4, 136
MASS_IN, MASS_GA, MASS_AS = 114.818, 69.723, 74.922
MISFIT = L_IN - L_GA

# Zincblende network; integer coordinates are in units of a/4
V = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
R = V / np.sqrt(3)
FCC = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
CAT = np.array([4 * np.array(c) + f
                for c in itertools.product(range(N_CELL), repeat=3) for f in FCC])
SIDE = 4 * N_CELL
N = len(CAT)
AN = (CAT + 1) % SIDE
cat_at = {tuple(p): i for i, p in enumerate(CAT)}
an_at = {tuple(p): i for i, p in enumerate(AN)}
NB = np.array([[an_at[tuple((c + v) % SIDE)] for v in V] for c in CAT])
BACK = np.array([[cat_at[tuple((p - v) % SIDE)] for v in V] for p in AN])
I4 = np.arange(4)[None, :]
X = N_IN / N
LREF = L_GA + X * MISFIT
A_VEGARD = 4 * LREF / np.sqrt(3)
OFF = 1 - np.eye(4)


def energy(b, rest, k, h):
    """Energy and its derivative with respect to all cation-to-As vectors b."""
    length = np.linalg.norm(b, axis=2)
    unit = b / length[..., None]
    stretch = length - rest[:, None]
    total = 0.5 * np.sum(k[:, None] * stretch**2)
    grad = (k[:, None] * stretch)[..., None] * unit
    hb = np.repeat(h[:, None], 4, axis=1)
    gu = np.zeros_like(b)
    for centre in ("cation", "anion"):
        u = unit if centre == "cation" else unit[BACK, I4]
        hh = hb if centre == "cation" else hb[BACK, I4]
        dev = u @ u.transpose(0, 2, 1) + 1 / 3
        w = 0.5 * (hh[:, :, None] + hh[:, None, :]) * dev * OFF
        total += 0.25 * LREF**2 * np.sum(w * dev)
        g = LREF**2 * (w @ u)
        if centre == "cation":
            gu += g
        else:
            gu[BACK, I4] += g
    grad += (gu - unit * np.sum(unit * gu, axis=2)[..., None]) / length[..., None]
    return total, grad


def relax(is_in, rest, k=None, h=None):
    """Relax all atoms and the lattice parameter."""
    k = np.full(N, K_STRETCH) if k is None else k
    h = np.full(N, H_BEND) if h is None else h
    start, root = rest.mean(), np.sqrt(4 * N)

    def vectors(z):
        ua, uc = z[:3 * N].reshape(N, 3), z[3 * N:6 * N].reshape(N, 3)
        frame = start + z[-1] / root
        return frame * R[None] + ua[NB] - uc[:, None, :]

    def objective(z):
        e, g = energy(vectors(z), rest, k, h)
        ga = g[BACK, I4].sum(axis=1)
        gc = -g.sum(axis=1)
        return e, np.concatenate([ga.ravel(), gc.ravel(), [np.sum(g * R) / root]])

    out = minimize(objective, np.zeros(6 * N + 1), jac=True, method="L-BFGS-B",
                   options=dict(maxiter=3000, maxfun=4000, maxcor=30,
                                ftol=1e-16, gtol=1e-7))
    assert np.max(np.abs(objective(out.x)[1])) < 2e-5
    b = vectors(out.x)
    length = np.linalg.norm(b, axis=2)
    # Scale invariance of angles implies this balance of bond tensions
    assert abs(np.mean(k[:, None] * (length - rest[:, None]) * length)) < 1e-5
    u = out.x[:-1].reshape(2, N, 3)
    u = u - u.mean(axis=(0, 1))
    return dict(L=start + out.x[-1] / root, b=b, l=length, E=out.fun, u=u,
                lin=length[is_in].mean(), lga=length[~is_in].mean())


def natural(is_in, misfit):
    """Natural lengths with the composition mean held at LREF."""
    return LREF + misfit * (is_in - is_in.mean())


def matrices(q):
    """Stretch and bend amplitudes for wavevectors q in units of 1/a."""
    phase = np.exp(1j * q @ V.T / 4)
    eye = np.eye(3)[None]
    at_cat, at_an = [], []
    for i in range(4):
        p = phase[:, i, None, None]
        one = np.ones_like(p)
        at_cat.append(np.concatenate([p * eye, -one * eye], axis=2))
        at_an.append(np.concatenate([one * eye, -p.conj() * eye], axis=2))
    s = np.stack([np.einsum("a,qab->qb", R[i], at_cat[i]) for i in range(4)], axis=1)
    bends = []
    for rel in (at_cat, at_an):
        for i, j in itertools.combinations(range(4), 2):
            bends.append(np.einsum("a,qab->qb", R[j] + R[i] / 3, rel[i])
                         + np.einsum("a,qab->qb", R[i] + R[j] / 3, rel[j]))
    return s, np.stack(bends, axis=1)


def stiffness(s, bend, h):
    return (K_STRETCH * s.conj().transpose(0, 2, 1) @ s
            + h * bend.conj().transpose(0, 2, 1) @ bend)


def response(s, bend, h):
    f = s.conj().sum(axis=1)
    y = np.linalg.solve(stiffness(s, bend, h), f[..., None])[..., 0]
    return K_STRETCH / 4 * np.sum(f.conj() * y, axis=1).real


def mesh(m):
    t = (np.arange(m) + 0.5) / m
    g = np.array(list(itertools.product(t, repeat=3)))
    return 2 * np.pi * g @ np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])


# Linear response of the random alloy
s_q, bend_q = matrices(mesh(20))
K = response(s_q, bend_q, H_BEND).mean()
s_c, bend_c = matrices(mesh(12))
K_coarse = response(s_c, bend_c, H_BEND).mean()
assert abs(K - K_coarse) < 2e-3
K_floppy = response(s_q, bend_q, 1e-5 * K_STRETCH).mean()
assert abs(1 - K_floppy) < 1e-3
K_rigid = response(s_q, bend_q, 100 * K_STRETCH).mean()
assert K_rigid < 0.05
K_soft = response(s_q, bend_q, 0.7 * H_BEND).mean()
K_hard = response(s_q, bend_q, 1.3 * H_BEND).mean()

# Elastic constants from finite strains of the perfect network
GPA = sc.e * 1e30 / 1e9
perfect = np.repeat(LREF * R[None], N, axis=0)
same = np.full(N, LREF)
kk, hh = np.full(N, K_STRETCH), np.full(N, H_BEND)
volume = N * A_VEGARD**3 / 4
eps = 1e-4


def strain_energy(diag):
    return (energy(perfect * (1 + np.array(diag)), same, kk, hh)[0]
            + energy(perfect * (1 - np.array(diag)), same, kk, hh)[0]) / 2 / volume


bulk = strain_energy([eps] * 3) / (4.5 * eps**2)
shear = strain_energy([eps, -eps, 0]) / eps**2
assert abs(bulk / (K_STRETCH / (3 * A_VEGARD)) - 1) < 1e-4
assert abs(shear / (16 * H_BEND / (3 * A_VEGARD)) - 1) < 1e-4

# Alternating In and Ga layers: hand formula against full relaxation
layers = CAT[:, 2] % 4 == 0
lay = relax(layers, natural(layers, MISFIT / 10))
K_layer = 1 / (1 + 80 * H_BEND / (9 * K_STRETCH))
K_layer_num = (lay["lin"] - lay["lga"]) / (MISFIT / 10)
assert abs(K_layer_num - K_layer) < 3e-3
K_zone = response(*matrices(np.array([[0, 0, 2 * np.pi]])), H_BEND)[0]
assert abs(K_zone - K_layer) < 1e-8

# Random alloys at full mismatch
rng = np.random.default_rng(7)
configs, runs = [], []
for _ in range(6):
    c = np.zeros(N, bool)
    c[rng.choice(N, N_IN, replace=False)] = True
    configs.append(c)
    runs.append(relax(c, natural(c, MISFIT)))
l_in = np.mean([r["lin"] for r in runs])
l_ga = np.mean([r["lga"] for r in runs])
L_mean = np.mean([r["L"] for r in runs])
l_all = np.mean([r["l"].mean() for r in runs])
K_cells = (l_in - l_ga) / MISFIT
assert abs(K_cells - K) < 0.04
side2 = np.mean([np.mean(r["l"]**2 - np.sum(r["b"] * R, axis=2)**2) for r in runs])
assert abs(l_all - L_mean - side2 / (2 * L_mean)) < 2e-4
spread_in = np.sqrt(np.mean([r["l"][c].var() for r, c in zip(runs, configs)]))
spread_ga = np.sqrt(np.mean([r["l"][~c].var() for r, c in zip(runs, configs)]))
a_alloy = 4 * L_mean / np.sqrt(3)
u_as = np.sqrt(np.mean([np.sum(r["u"][0]**2, axis=1).mean() for r in runs]))
u_cat = np.sqrt(np.mean([np.sum(r["u"][1]**2, axis=1).mean() for r in runs]))


def angle_rms(run, centre):
    u = run["b"] / run["l"][..., None]
    u = u if centre == "cation" else u[BACK, I4]
    i, j = np.triu_indices(4, 1)
    ang = np.arccos(np.sum(u[:, i] * u[:, j], axis=2))
    return np.degrees(np.sqrt(np.mean((ang - np.arccos(-1 / 3))**2)))


angle_as = np.mean([angle_rms(r, "anion") for r in runs])
angle_cat = np.mean([angle_rms(r, "cation") for r in runs])

# One fixed arrangement: its own Fourier weights predict its bond splitting
c0 = configs[0]
m = np.array([t for t in itertools.product(range(2 * N_CELL), repeat=3)
              if t not in ((0, 0, 0), (N_CELL,) * 3)])
q0 = 2 * np.pi * m / N_CELL
amp = np.exp(-1j * q0 @ CAT.T / 4) @ (c0 - X)
weight = np.abs(amp)**2 / (2 * N**2 * X * (1 - X))
assert abs(weight.sum() - 1) < 1e-9
K_config = np.sum(weight * response(*matrices(q0), H_BEND))
d = MISFIT / 10
plus, minus = relax(c0, natural(c0, d)), relax(c0, natural(c0, -d))
K_small = ((plus["lin"] - plus["lga"]) - (minus["lin"] - minus["lga"])) / (2 * d)
assert abs(K_small - K_config) < 3e-3
unit_cost = 2 * K_STRETCH * X * (1 - X) * N
left = (plus["E"] + minus["E"]) / 2 / (unit_cost * d**2)
assert abs(left - (1 - K_config)) < 5e-3

# The Vegard error is quadratic in the mismatch
half = relax(c0, natural(c0, MISFIT / 2))["L"] - LREF
quarter = relax(c0, natural(c0, MISFIT / 4))["L"] - LREF
bow_ratio = half / quarter
assert 3.5 < bow_ratio < 4.5

# Unequal force constants: first-order correction and full-size effect
k_in, k_ga, h_in, h_ga = 6.5, 7.5, 0.27, 0.43
ku, hu = np.where(c0, k_in, k_ga), np.where(c0, h_in, h_ga)
up = relax(c0, natural(c0, d), ku, hu)
um = relax(c0, natural(c0, -d), ku, hu)
K_un = ((up["lin"] - up["lga"]) - (um["lin"] - um["lga"])) / (2 * d)
odd = (up["L"] - um["L"]) / 2
formula = X * (1 - X) * (1 - K_un) * d * (k_in - k_ga) / ku.mean()
assert abs(odd / formula - 1) < 0.03
uneq = relax(c0, natural(c0, MISFIT), ku, hu)

# Dilute limits, LREF kept at its alloy value: K is nearly the same at both ends
one = np.zeros(N, bool)
one[0] = True
dil_in = relax(one, L_GA + MISFIT * one)
dil_ga = relax(~one, L_GA + MISFIT * (~one))
K_dil_in = (dil_in["lin"] - dil_in["lga"]) / MISFIT
K_dil_ga = (dil_ga["lin"] - dil_ga["lga"]) / MISFIT
assert abs(K_dil_in - K) < 0.05 and abs(K_dil_ga - K) < 0.05

# Thermal and zero-point spread of one bond, with mean cation mass
mass = np.repeat([MASS_AS, X * MASS_IN + (1 - X) * MASS_GA], 3)
dyn = stiffness(s_c, bend_c, H_BEND) / np.sqrt(np.outer(mass, mass))
lam, vec = np.linalg.eigh(dyn)
omega = np.sqrt(lam * sc.e * 1e20 / sc.atomic_mass)
bond_amp = np.mean(np.abs((s_c / np.sqrt(mass)) @ vec)**2, axis=1)


def vibration(temp):
    z = sc.hbar * omega / (2 * sc.k * temp)
    q2 = sc.hbar / (2 * omega * sc.atomic_mass) / np.tanh(z) * 1e20
    return np.sqrt(np.mean(np.sum(bond_amp * q2, axis=1)))


inv = np.linalg.inv(stiffness(s_c, bend_c, H_BEND))
trace = np.einsum("qia,qab,qib->q", s_c, inv, s_c.conj()).real.mean() / 4
assert abs(vibration(5000) / np.sqrt(sc.k * 5000 / sc.e * trace) - 1) < 0.01

# Rough sizes of anharmonic effects
MORSE, EXPANSION = 1.5, 5e-6
residual2 = np.mean([np.mean((r["l"] - natural(c, MISFIT)[:, None])**2)
                     for r, c in zip(runs, configs)])
morse_shift = 1.5 * MORSE * residual2
cost_equal = 2 * K_STRETCH * X * (1 - X) * MISFIT**2
cost_relaxed = np.mean([r["E"] for r in runs]) / N


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("In fraction x", X)
show("natural In-As length", L_IN, "A", 2)
show("natural Ga-As length", L_GA, "A", 2)
show("natural difference D", MISFIT, "A", 2)
show("stretch constant k", K_STRETCH, "eV/A^2", 2)
show("bend constant h", H_BEND, "eV/A^2", 2)
show("bulk modulus", bulk * GPA, "GPa", 1)
show("C11-C12", shear * GPA, "GPa", 1)
show("K random alloy, linear response", K)
show("K random alloy, coarser mesh", K_coarse)
show("K for h/k = 1e-5", K_floppy, "", 5)
show("K for h/k = 100", K_rigid, "", 5)
show("K layered, formula", K_layer)
show("K layered, relaxed cell", K_layer_num)
show("K one arrangement, response", K_config)
show("K one arrangement, relaxed", K_small)
show("K six cells, full mismatch", K_cells)
show("K single In in GaAs", K_dil_in)
show("K single Ga in InAs", K_dil_ga)
show("Vegard mean bond", LREF, "A")
show("linear theory In-As", LREF + (1 - X) * K * MISFIT, "A")
show("linear theory Ga-As", LREF - X * K * MISFIT, "A")
show("relaxed In-As mean", l_in, "A")
show("relaxed Ga-As mean", l_ga, "A")
show("relaxed In-As mean", l_in / 10, "nm", 5)
show("relaxed Ga-As mean", l_ga / 10, "nm", 5)
show("static spread In-As", spread_in, "A")
show("static spread Ga-As", spread_ga, "A")
show("Vegard lattice parameter", A_VEGARD, "A")
show("relaxed lattice parameter", a_alloy, "A")
show("relaxed lattice parameter", a_alloy / 10, "nm", 5)
show("lattice minus Vegard", a_alloy - A_VEGARD, "A", 5)
show("InAs minus GaAs lattice", 4 * MISFIT / np.sqrt(3), "A")
show("mean bond minus frame bond", l_all - L_mean, "A", 5)
show("sideways term <t^2>/(2L)", side2 / (2 * L_mean), "A", 5)
show("Vegard error ratio, D/2 to D/4", bow_ratio, "", 3)
show("rms As displacement in these small cells", u_as, "A")
show("rms cation displacement in these small cells", u_cat, "A")
show("rms angle change at As", angle_as, "deg", 2)
show("rms angle change at cation", angle_cat, "deg", 2)
show("energy/cation, equal bonds", cost_equal, "eV")
show("energy/cation, relaxed", cost_relaxed, "eV")
show("thermal energy kT at 300 K", sc.k * 300 / sc.e, "eV")
print(f"unequal k In, Ga: {k_in}, {k_ga} eV/A^2")
print(f"unequal h In, Ga: {h_in}, {h_ga} eV/A^2")
show("unequal: In-As shift", uneq["lin"] - runs[0]["lin"], "A", 5)
show("unequal: Ga-As shift", uneq["lga"] - runs[0]["lga"], "A", 5)
show("unequal: lattice shift", 4 * (uneq["L"] - runs[0]["L"]) / np.sqrt(3), "A", 5)
show("K with h lowered 30%", K_soft)
show("K with h raised 30%", K_hard)
show("rough Morse range parameter", MORSE, "1/A", 1)
show("anharmonic mean-bond shift", morse_shift, "A", 5)
print(f"rough expansion coefficient: {EXPANSION:.1e} 1/K")
show("frame bond expansion, 300 to 400 K", EXPANSION * 100 * LREF, "A", 5)
show("highest phonon energy", sc.hbar * omega.max() / sc.e, "eV")
show("rms bond vibration at 300 K", vibration(300), "A")
show("rms bond vibration at 400 K", vibration(400), "A")
print("verified")
```

It prints:

```
In fraction x: 0.5312
natural In-As length: 2.62 A
natural Ga-As length: 2.45 A
natural difference D: 0.17 A
stretch constant k: 7.00 eV/A^2
bend constant h: 0.35 eV/A^2
bulk modulus: 63.7 GPa
C11-C12: 51.0 GPa
K random alloy, linear response: 0.7096
K random alloy, coarser mesh: 0.7096
K for h/k = 1e-5: 0.99991
K for h/k = 100: 0.00995
K layered, formula: 0.6923
K layered, relaxed cell: 0.6923
K one arrangement, response: 0.7055
K one arrangement, relaxed: 0.7055
K six cells, full mismatch: 0.7087
K single In in GaAs: 0.7045
K single Ga in InAs: 0.7147
Vegard mean bond: 2.5403 A
linear theory In-As: 2.5969 A
linear theory Ga-As: 2.4762 A
relaxed In-As mean: 2.5973 A
relaxed Ga-As mean: 2.4768 A
relaxed In-As mean: 0.25973 nm
relaxed Ga-As mean: 0.24768 nm
static spread In-As: 0.0117 A
static spread Ga-As: 0.0136 A
Vegard lattice parameter: 5.8666 A
relaxed lattice parameter: 5.8638 A
relaxed lattice parameter: 0.58638 nm
lattice minus Vegard: -0.00276 A
InAs minus GaAs lattice: 0.3926 A
mean bond minus frame bond: 0.00172 A
sideways term <t^2>/(2L): 0.00172 A
Vegard error ratio, D/2 to D/4: 4.002
rms As displacement in these small cells: 0.1288 A
rms cation displacement in these small cells: 0.0690 A
rms angle change at As: 2.45 deg
rms angle change at cation: 2.03 deg
energy/cation, equal bonds: 0.1008 eV
energy/cation, relaxed: 0.0293 eV
thermal energy kT at 300 K: 0.0259 eV
unequal k In, Ga: 6.5, 7.5 eV/A^2
unequal h In, Ga: 0.27, 0.43 eV/A^2
unequal: In-As shift: -0.00148 A
unequal: Ga-As shift: -0.00211 A
unequal: lattice shift: -0.00420 A
K with h lowered 30%: 0.7712
K with h raised 30%: 0.6597
rough Morse range parameter: 1.5 1/A
anharmonic mean-bond shift: 0.00173 A
rough expansion coefficient: 5.0e-06 1/K
frame bond expansion, 300 to 400 K: 0.00127 A
highest phonon energy: 0.0356 eV
rms bond vibration at 300 K: 0.0583 A
rms bond vibration at 400 K: 0.0660 A
verified
```
